Dear colleague,

A static field displaces the nuclei of a molecule as well as its electrons, and the displacement adds to the polarisability and to the hyperpolarisabilities. I derive these additions in the double-harmonic model, express the first of them through infrared intensities, and then compare for you the static and optical refractivities of a model of SF₆.

## Premises and conventions

I use SI units and write $c_0$ for the speed of light. The indices $a,b,c,d$ label Cartesian components along axes fixed in the molecule and are summed when repeated. Sums over vibrational modes are written out.

**Premise 1.** The molecule is neutral and stays in a nondegenerate electronic ground state. Its nuclei move on the Born–Oppenheimer surface of that state in a uniform electric field $\mathbf F$.

**Premise 2.** The orientation is held fixed while the vibrations respond, and coupling between rotation and vibration is omitted. The vibrations have mass-weighted normal coordinates $Q_k$, measured from the field-free equilibrium and free of overall translation and rotation. The kinetic energy is $\tfrac12\sum_k P_k^2$, with $P_k$ conjugate to $Q_k$. Each member of a degenerate set has its own label $k$.

**Premise 3.** With the nuclei clamped at $Q$, the energy has the Taylor expansion

$$
\begin{aligned}
U(Q,\mathbf F)={}&U(Q,0)-\mu_a(Q)F_a-\tfrac12\alpha_{ab}(Q)F_aF_b\\
&-\tfrac16\beta_{abc}(Q)F_aF_bF_c-\tfrac1{24}\gamma_{abcd}(Q)F_aF_bF_cF_d-\dots
\end{aligned}\tag{1}
$$

This defines the dipole moment $\mu$, the polarisability $\alpha$ and the hyperpolarisabilities $\beta$ and $\gamma$, with the factorials kept outside the tensors. As derivatives of one function, the tensors are symmetric in all their indices.

**Premise 4 (mechanical harmonicity).** The field-free surface is quadratic, with all angular frequencies $\omega_k>0$:

$$
U(Q,0)=U_0+\tfrac12\sum_k\omega_k^2Q_k^2 .
$$

**Premise 5 (electrical harmonicity).** Each tensor in (1) is linear in the coordinates:

$$
\mu_a(Q)=\mu^e_a+\sum_k\mu'_{k,a}Q_k,\qquad
\alpha_{ab}(Q)=\alpha^e_{ab}+\sum_k\alpha'_{k,ab}Q_k,
$$

and likewise for $\beta$ and $\gamma$. The superscript $e$ marks the value with the nuclei clamped at equilibrium, and a prime with the label $k$ means $\partial/\partial Q_k$ there.

I define the total static response by expanding the energy $E$ of a vibrational level in the same form as (1). By the Hellmann–Feynman theorem the mean dipole is $-\partial E/\partial F_a$, so the same coefficients describe the induced dipole. The vibrational part, marked $v$, is the excess over the clamped value: $\alpha=\alpha^e+\alpha^v$, and so on.

## Relaxation of the modes

Insert Premises 4 and 5 into (1), add the kinetic energy, and collect the terms linear in each $Q_k$. The nuclear Hamiltonian is

$$
H=U(0,\mathbf F)+\sum_k\left[\tfrac12P_k^2+\tfrac12\omega_k^2Q_k^2-f_k(\mathbf F)\,Q_k\right].\tag{2}
$$

The first term contains all the clamped-nucleus response. The field acts on mode $k$ through a force that is independent of the coordinates,

$$
f_k(\mathbf F)=\mu'_{k,a}F_a+\tfrac12\alpha'_{k,ab}F_aF_b+\tfrac16\beta'_{k,abc}F_aF_bF_c+\dots\tag{3}
$$

The modes remain uncoupled, so we can complete the square in each:

$$
\tfrac12\omega_k^2Q_k^2-f_kQ_k
=\tfrac12\omega_k^2\left(Q_k-\frac{f_k}{\omega_k^2}\right)^2-\frac{f_k^2}{2\omega_k^2}.
$$

The minimum has moved to $Q_k=f_k/\omega_k^2$. There the field term lowers the energy by $f_k^2/\omega_k^2$, and the elastic term gives back half of that amount.

Shifting $Q_k$ by a constant leaves its commutator with $P_k$ unchanged. Each mode is therefore again a harmonic oscillator of frequency $\omega_k$, and with quantum numbers $j_k=0,1,2,\dots$ the levels are

$$
E=U(0,\mathbf F)+\sum_k\hbar\omega_k\left(j_k+\tfrac12\right)-W(\mathbf F),
\qquad
W=\sum_k\frac{f_k^2}{2\omega_k^2}.\tag{4}
$$

The field moves all levels by the same amount, so it moves the free energy at fixed orientation by that amount too. The vibrational response, which is contained in $W$, thus depends neither on the vibrational state nor on the temperature.

## The static coefficients

Take first a field of strength $F$ along $z$, and abbreviate $\mu'_{k,z}$, $\alpha'_{k,zz}$ and $\beta'_{k,zzz}$ to $\mu'_k$, $\alpha'_k$ and $\beta'_k$. Squaring (3) gives

$$
f_k^2=\mu_k'^2F^2+\mu'_k\alpha'_kF^3+\left(\tfrac14\alpha_k'^2+\tfrac13\mu'_k\beta'_k\right)F^4+O(F^5).
$$

The derivative of $\gamma$ enters $f_k$ at order $F^4$, hence $f_k^2$ at order $F^5$, and does not affect the terms shown. Since $W$ is subtracted in (4), the convention of (1) requires

$$
W=\tfrac12\alpha^v_{zz}F^2+\tfrac16\beta^v_{zzz}F^3+\tfrac1{24}\gamma^v_{zzzz}F^4+\dots
$$

To match powers of $F$, multiply the three coefficients of $f_k^2/2\omega_k^2$ by 2, 6 and 24 respectively. The diagonal components are

$$
\boxed{\;
\alpha^v_{zz}=\sum_k\frac{\mu_k'^2}{\omega_k^2},\qquad
\beta^v_{zzz}=3\sum_k\frac{\mu'_k\alpha'_k}{\omega_k^2},\qquad
\gamma^v_{zzzz}=\sum_k\frac{3\alpha_k'^2+4\mu'_k\beta'_k}{\omega_k^2}\;}\tag{5}
$$

A general component is the corresponding mixed derivative of $W$ at zero field. The product rule, applied to $f_k^2/2$, deals the indices out between the two factors in every possible way. A term in which one factor receives no index vanishes, because $f_k(0)=0$. Every other division into two groups occurs twice, which cancels the factor $\tfrac12$. Two indices can be divided in one way and three indices in three ways. Four indices can be divided into two pairs in three ways, and into a single index and a triple in four. Hence

$$
\alpha^v_{ab}=\sum_k\frac{\mu'_{k,a}\mu'_{k,b}}{\omega_k^2},\tag{6}
$$

$$
\beta^v_{abc}=\sum_k\frac{\mu'_{k,a}\alpha'_{k,bc}+\mu'_{k,b}\alpha'_{k,ac}+\mu'_{k,c}\alpha'_{k,ab}}{\omega_k^2},\tag{7}
$$

$$
\begin{aligned}
\gamma^v_{abcd}=\sum_k\frac1{\omega_k^2}\big(&\alpha'_{k,ab}\alpha'_{k,cd}+\alpha'_{k,ac}\alpha'_{k,bd}+\alpha'_{k,ad}\alpha'_{k,bc}\\
&+\mu'_{k,a}\beta'_{k,bcd}+\mu'_{k,b}\beta'_{k,acd}+\mu'_{k,c}\beta'_{k,abd}+\mu'_{k,d}\beta'_{k,abc}\big).
\end{aligned}\tag{8}
$$

Setting all indices to $z$ recovers (5), whose factors 3 and 4 count these divisions. Equations (5) to (8) hold for static fields under Premises 1 to 5.

## Three consequences

**Sign.** For a unit vector $\mathbf e$, equation (6) gives $e_ae_b\alpha^v_{ab}=\sum_k(\mathbf e\cdot\boldsymbol\mu'_k)^2/\omega_k^2\ge0$. Relaxation cannot lower the static polarisability in any direction.

**Inversion symmetry.** If the equilibrium structure has a centre of inversion, each mode can be chosen even or odd. Inversion reverses $\mu$ and $\beta$ and leaves $\alpha$ unchanged. An even mode therefore has $\mu'=\beta'=0$, and an odd mode has $\alpha'=0$. Every product in (7) then vanishes, so $\beta^v=0$. In (8) the even modes supply the $\alpha'\alpha'$ terms and the odd modes the $\mu'\beta'$ terms.

**Masses.** Let $s$ be a complete, nonredundant column of internal displacements, with $s=LQ$ to first order and force-constant matrix $K$. Premise 4 says that $L^{\mathsf T}KL=\Omega^2$, where $\Omega$ is the diagonal matrix of the $\omega_k$. Inverting this gives $L\Omega^{-2}L^{\mathsf T}=K^{-1}$. If $g_a$ is the column of derivatives of $\mu_a$ with respect to $s$, the chain rule gives $\mu'_{k,a}=(L^{\mathsf T}g_a)_k$, and (6) becomes

$$
\alpha^v_{ab}=g_a^{\mathsf T}K^{-1}g_b .
$$

The matrix $K$ belongs to the Born–Oppenheimer surface and contains no nuclear mass. The masses do decide how much overall translation and rotation accompanies a given $s$. Translation, however, leaves the dipole of a neutral molecule unchanged, and so does rotation, to first order, when $\boldsymbol\mu^e=0$. For a nonpolar molecule, isotopic substitution therefore leaves the static $\alpha^v$ unchanged.

## The link to your infrared intensities

For an oscillating field I need two more premises.

**Premise 6.** The response is taken to first order in the field. The electrons follow the field instantaneously, so that $\alpha^e$ is independent of frequency. Each mode has a damping rate $\Gamma>0$, which is sent to zero when the response is evaluated outside the bands.

**Premise 7.** The molecules have $\boldsymbol\mu^e=0$ and form a nonmagnetic gas of independent, randomly oriented particles. Its properties are taken to first order in the number density $\rho$.

The force derived from (2) is linear in $Q_k$, so by Ehrenfest's theorem the mean coordinate obeys the classical equation of motion. With the damping added,

$$
\ddot Q_k+\Gamma\dot Q_k+\omega_k^2Q_k=\mu'_{k,b}F_b(t).
$$

For a field varying as $e^{-i\omega t}$, the steady solution is $Q_k=\mu'_{k,b}F_b/(\omega_k^2-\omega^2-i\Gamma\omega)$. The dipole carried by these displacements is $\sum_k\mu'_{k,a}Q_k$, whence

$$
\alpha^v_{ab}(\omega)=\sum_k\frac{\mu'_{k,a}\mu'_{k,b}}{\omega_k^2-\omega^2-i\Gamma\omega}.\tag{9}
$$

At $\omega=0$ this agrees with (6). For random orientation the average of $e_ae_b$ is $\delta_{ab}/3$, so the gas responds with the mean polarisability $\bar\alpha=\alpha_{aa}/3$. The numerator in (9) is then replaced by $\lvert\boldsymbol\mu'_k\rvert^2/3$.

A wave of amplitude $F_0$ delivers to a molecule the mean power $\tfrac12\omega F_0^2\operatorname{Im}\bar\alpha$, which is the cycle average of the field times the rate of change of the dipole. Dividing by the irradiance $\tfrac12\varepsilon_0c_0F_0^2$ gives the absorption cross-section $\sigma=\omega\operatorname{Im}\bar\alpha/\varepsilon_0c_0$. Mode $k$ contributes

$$
\sigma_k(\omega)=\frac{\lvert\boldsymbol\mu'_k\rvert^2}{3\varepsilon_0c_0}\,
\frac{\Gamma\omega^2}{(\omega_k^2-\omega^2)^2+\Gamma^2\omega^2}.\tag{10}
$$

Call $J$ the integral of the second fraction over $0<\omega<\infty$. With $u=\omega-\omega_k^2/\omega$, that fraction equals $\Gamma/(u^2+\Gamma^2)$. The substitution $\omega\to\omega_k^2/\omega$ reverses the sign of $u$ and shows that $J$ is also the integral of the same fraction weighted by $\omega_k^2/\omega^2$. Adding the two forms and using $du=(1+\omega_k^2/\omega^2)\,d\omega$, we find

$$
2J=\int_{-\infty}^{\infty}\frac{\Gamma\,du}{u^2+\Gamma^2}=\pi .
$$

The band area is thus independent of $\Gamma$.

I define the molar intensity as $A_k=N_A\int\sigma_k\,d\tilde\nu$, with wavenumber $\tilde\nu=\omega/2\pi c_0$. The transmitted fraction over a path $\ell$ is $\exp(-\rho\sigma\ell)$, so your absorbances are to be taken with natural logarithms. Equation (10) with $J=\pi/2$ gives

$$
A_k=\frac{N_A}{2\pi c_0}\,\frac{\lvert\boldsymbol\mu'_k\rvert^2}{3\varepsilon_0c_0}\,\frac\pi2
=\frac{N_A\lvert\boldsymbol\mu'_k\rvert^2}{12\,\varepsilon_0c_0^2}.\tag{11}
$$

Eliminating the dipole derivatives from the trace of (6), we obtain

$$
\boxed{\;\bar\alpha^v(0)=\sum_k\frac{\lvert\boldsymbol\mu'_k\rvert^2}{3\omega_k^2}
=\frac{4\varepsilon_0c_0^2}{N_A}\sum_k\frac{A_k}{\omega_k^2}
=\frac{\varepsilon_0}{\pi^2N_A}\sum_k\frac{A_k}{\tilde\nu_k^2}\;}\tag{12}
$$

The members of a degenerate set share one denominator. You can therefore insert the total intensity of a band, with no further degeneracy factor.

## Static against optical refractivity

Under Premise 7 there is no permanent dipole to orient, and the polarisation of the gas is $\rho\bar\alpha\mathbf F$. The relative permittivity obeys $\varepsilon_r-1=\rho\bar\alpha/\varepsilon_0$, and outside the bands it equals the square of the refractive index $n$. I define the molar refractivity as

$$
R=\lim_{\rho\to0}\frac{N_A}{\rho}\,\frac{\varepsilon_r-1}{\varepsilon_r+2}=\frac{N_A\bar\alpha}{3\varepsilon_0}.
$$

Equations (9) and (11), with $\Gamma\to0$, then give

$$
R(\tilde\nu)=R^e+\sum_kR_k\,\frac{\tilde\nu_k^2}{\tilde\nu_k^2-\tilde\nu^2},
\qquad
R^e=\frac{N_A\bar\alpha^e}{3\varepsilon_0},
\qquad
R_k=\frac{A_k}{3\pi^2\tilde\nu_k^2}.\tag{13}
$$

Subtracting this from its value at zero wavenumber removes the electronic part:

$$
R(0)-R(\tilde\nu)=\sum_kR_k\,\frac{\tilde\nu^2}{\tilde\nu^2-\tilde\nu_k^2}.\tag{14}
$$

For light above all the vibrational bands, each fraction in (14) exceeds 1 and tends to 1 as $\tilde\nu/\tilde\nu_k$ grows. Under Premises 1 to 7, the difference between your static and optical refractivities therefore approaches $R^v=\sum_kR_k$ from above.

## A model of SF₆

I assume a regular octahedron of six fluorine atoms around a sulfur atom. It has a centre of inversion, so $\beta^v=0$. The dipole transforms as the species $T_{1u}$ of the point group $O_h$, and a mode must belong to this species to have $\boldsymbol\mu'_k\ne0$. Three displacement patterns transform like its $z$ component: the motion along $z$ of the sulfur, of the two axial fluorines together, and of the four equatorial fluorines together. One combination of them is a translation, which leaves two triply degenerate infrared bands.

The wavenumbers and total intensities in the table are assumed round parameters, as is the electronic polarisability volume $\bar\alpha^e/4\pi\varepsilon_0$ of 4.5 Å³. All the results below are those of this model. The dipole derivative, in units of the elementary charge $e$ per square root of the atomic mass unit, follows from (11) with a third of the band intensity for each mode. The last two columns are the contributions of each whole band to (12) and to $R^v$.

| Band | Assumed $\tilde\nu_k$ (cm⁻¹) | Assumed intensity (km/mol) | $\lvert\boldsymbol\mu'_k\rvert$ ($e\,\mathrm{amu}^{-1/2}$) | Part of $\bar\alpha^v/4\pi\varepsilon_0$ (Å³) | Part of $R^v$ (cm³/mol) |
|---|---|---|---|---|---|
| Upper | 950 | 1000 | 0.585 | 1.48 | 3.74 |
| Lower | 600 | 70 | 0.155 | 0.260 | 0.657 |

The lower band carries 6.5% of the intensity, but the weight $1/\tilde\nu_k^2$ raises its share of $R^v$ to 15%. Together the bands give a vibrational polarisability volume of 1.74 Å³ and a refractivity $R^v$ of 4.40 cm³/mol. Adding the electronic part, 11.35 cm³/mol, gives a static refractivity of 15.75 cm³/mol, of which 28% comes from nuclear relaxation.

At a wavelength of 633 nm the light lies above both bands. The vibrational term in (13) is then negative, with a magnitude of 0.015 cm³/mol, and the optical refractivity is 11.34 cm³/mol. The static value exceeds it by 4.41 cm³/mol, which is 0.33% more than $R^v$.

Finally, take the model as an ideal gas at a temperature $T$ of 300 K and a pressure $p$ of 100 kPa, so that $\rho=p/k_BT$ and $\varepsilon_r-1=3\rho R/N_A$. Your static measurement of $\varepsilon_r-1$ on this gas would give 0.00189, and your optical measurement of $n^2-1$ would give 0.00136.